PFM: what changes the vertical signal of a c-domain film?

MODEL
A thick PbZr0.2Ti0.8O3 epitaxial film is modelled, together with its substrate, as one uniform half-space z > 0, with z pointing into the film. It is elastically and dielectrically isotropic, free of space charge and static, and its surface carries no traction. The polarisation points along +z. The potential is symmetric about the tip axis, equals V at the surface point below the tip and vanishes far away. In the decoupled approximation the strain does not act back on the field.

The free piezoelectric strains are S_zz = d33 E_z, S_xx = S_yy = d31 E_z and 2S_rz = d15 E_r. The height h of the surface below the tip counts positive outwards.

RESULT
h = V [¾ d33 + (¼ + ν) d31 + ¼ d15], with ν Poisson's ratio.

WHY
By elastic reciprocity, h is the volume integral of −σ_ij S_ij, where σ is the Boussinesq stress of a unit force pushing along +z at the surface point. At distance R from this point and angle θ from the z axis, with c = cos θ and s = sin θ:

−2πR² σ_zz = 3c³
−2πR² (σ_rr + σ_θθ) = 3cs² − (1 − 2ν)c
−2πR² σ_rz = 3c²s

The potential is a sum of terms J₀(kr) exp(−kz) whose weights add up to V. Integrating each term's field along a ray gives ∫E_z dR = V and ∫E_r dR = V(1 − c)/s, whatever k is. Hence

h = V ∫₀¹ dc {3c³ d33 + [3c(1 − c²) − (1 − 2ν)c] d31 + 3c²(1 − c) d15},

which is the result above.

QUESTION
Assumed model values are d33 = 0.08 nm/V, d31 = −0.03 nm/V, d15 = 0.06 nm/V and ν = 0.3. At V = 2 V, how does h respond if one thing changes and V stays fixed?

A. The tip is blunter: in the assumed potential Va/√(r² + (z + a)²), a is tripled.
B. ν is 0.4 instead.
C. The polarisation is reversed.
D. d15 is larger by half.

REASONING
A. The field at the contact point, V/a, drops to a third, which suggests a weaker signal. But the ray integrals contain V and not a, so h stays the same.
B. ν multiplies d31 alone, and d31 is negative. The surface rises less; the change is V d31 Δν.
C. A half-turn of the crystal about an in-plane axis reverses the sign of all three coefficients. The surface sinks by as much as it rose before.
D. On the tip axis E_r = 0, which suggests no effect. Off the axis E_r shears the film, and the weight of d15 is +¼. The surface rises more; the change is V Δd15/4.

CALCULATION
Start: the bracket is 0.0585 nm/V, so h = 0.117 nm.
A. h = 0.117 nm, no change.
B. h = 0.111 nm, a change of -0.006 nm or −5.13 %.
C. h = -0.117 nm, a change of -0.234 nm.
D. h = 0.132 nm, a change of 0.015 nm or 12.8 %.

In this model, therefore, a change in h at fixed V does not reveal a change in a, while a vertical signal does respond to the shear coefficient d15.